# Statistical Uncertainty of Johnson-Noise Thermometry and Its Scaling: a numerical check

```python
"""
Result under test: ideal Johnson-noise thermometry has statistical uncertainty
    delta_T = T / sqrt(B * tau), independent of the resistance R.
T: temperature (K); B: rectangular bandwidth (Hz); tau: averaging time (s).
Spectral densities are one-sided. The resistor voltage density is 4 k T R.
e_n, i_n: amplifier voltage and current noise densities.
C_in: input capacitance; pole = 1/(2 pi R C_in).
Simulations draw voltages in time, filter them, square them and measure scatter.
"""
import numpy as np
from scipy import constants, fft
from scipy.integrate import quad, simpson

k = constants.k
h = constants.h
T = 300.0
B = 1.0e6
tau = 1.0
R = 1.0e3
e_n = 1.0e-9
i_n = 10.0e-15
C_in = 30.0e-12
flicker_corner = 1.0e3
lowest_frequency = 1.0
calibration_error = 1.0e-3


def ideal_uncertainty(temperature, bandwidth, time):
    return temperature / np.sqrt(bandwidth * time)


def amplifier_temperature(resistance, voltage_noise, current_noise):
    return (voltage_noise**2 + (current_noise * resistance)**2) / (
        4 * k * resistance)


def rc_signal_factor(bandwidth, pole):
    x = bandwidth / pole
    return np.arctan(x) / x


def rc_effective_bandwidth(bandwidth, pole):
    x = bandwidth / pole
    return 2 * pole * np.arctan(x)**2 / (x / (1 + x**2) + np.arctan(x))


# Equipartition in a series resonator fixes the resistor noise density.
L_res, R_res, f_res = 1.0e-3, 50.0, 0.5e6
reactance = 2 * np.pi * f_res * L_res


def resonator_admittance_squared(x):
    return x**2 / ((R_res * x)**2 + reactance**2 * (x**2 - 1)**2)


resonator_integral = sum(
    quad(resonator_admittance_squared, a, b, epsabs=1e-14, epsrel=1e-9,
         limit=300)[0]
    for a, b in [(0, 0.9), (0.9, 1.0), (1.0, 1.1), (1.1, np.inf)])
current_variance = 4 * k * T * R_res * f_res * resonator_integral
equipartition_ratio = L_res * current_variance / (k * T)
assert abs(equipartition_ratio - 1) < 1e-6

# Finite-record variance from the correlation function, for a band that
# starts at zero frequency. A band placed higher has a different deficit.
finite_results = []
for product in (20.0, 100.0):
    u = np.linspace(0, product, int(product * 400) + 1)
    integrand = (1 - u / product) * np.sinc(2 * u)**2
    relative_variance = 4 / product * simpson(integrand, x=u)
    deficit = 1 - product * relative_variance
    predicted = (np.log(4 * np.pi * product) + np.euler_gamma + 1) / (
        2 * np.pi**2 * product)
    assert abs(deficit / predicted - 1) < 0.01
    finite_results.append((product, deficit, predicted))
finite_correction = (np.log(4 * np.pi * B * tau) + np.euler_gamma + 1) / (
    2 * np.pi**2 * B * tau)

# Fisher information of one Gaussian sample whose variance is proportional to T.


def log_density(voltage, temperature):
    return -0.5 * np.log(2 * np.pi * temperature) - voltage**2 / (
        2 * temperature)


def information_density(z):
    voltage = z * np.sqrt(T)
    step = 0.01
    score = (log_density(voltage, T + step)
             - log_density(voltage, T - step)) / (2 * step)
    return (T * score)**2 * np.exp(-z**2 / 2) / np.sqrt(2 * np.pi)


scaled_information = quad(information_density, -12, 12, epsabs=1e-10)[0]
assert abs(scaled_information - 0.5) < 1e-6
sample_count = 2 * B * tau
information_bound = T / np.sqrt(sample_count * scaled_information)
assert abs(information_bound / ideal_uncertainty(T, B, tau) - 1) < 1e-5

# Filter shape: spectral integrals against closed forms and time correlation.
for resistance in (R, 10 * R):
    pole = 1 / (2 * np.pi * resistance * C_in)
    top = B / pole
    first = pole * quad(lambda y: 1 / (1 + y**2), 0, top)[0]
    second = pole * quad(lambda y: 1 / (1 + y**2)**2, 0, top)[0]
    assert abs(first / B / rc_signal_factor(B, pole) - 1) < 1e-9
    assert abs(first**2 / second / rc_effective_bandwidth(B, pole) - 1) < 1e-9
full_first = quad(lambda y: 1 / (1 + y**2), 0, np.inf)[0]
full_second = quad(lambda y: 1 / (1 + y**2)**2, 0, np.inf)[0]
correlation_area = quad(lambda s: 2 * np.exp(-2 * s), 0, np.inf)[0]
# Frequency is in units of the pole; time is in units of R*C.
bandwidth_from_time = 2 * np.pi / (2 * correlation_area)
assert abs(full_first**2 / full_second / bandwidth_from_time - 1) < 1e-7

# Time-domain experiment, with 0.1 ms and 1 ms averaging windows.
rng = np.random.default_rng(73421)
sample_rate = 8.0e6
stream_length = 4_000_000
stream_count = 4
short_time = 1.0e-4
short_length = round(short_time * sample_rate)
long_time = 10 * short_time
frequencies = fft.rfftfreq(stream_length, 1 / sample_rate)


def simulated_temperatures(resistance, low, voltage_noise=0.0, pole=None):
    estimates = []
    passband = (frequencies >= low) & (frequencies < low + B)
    for _ in range(stream_count):
        voltage = rng.standard_normal(stream_length)
        voltage *= np.sqrt(4 * k * T * resistance * sample_rate / 2)
        if voltage_noise:
            voltage += rng.standard_normal(stream_length) * (
                voltage_noise * np.sqrt(sample_rate / 2))
        spectrum = fft.rfft(voltage)
        spectrum[~passband] = 0
        signal_bandwidth = B
        if pole is not None:
            spectrum /= 1 + 1j * frequencies / pole
            signal_bandwidth = B * rc_signal_factor(B, pole)
        voltage = fft.irfft(spectrum, n=stream_length)
        power = np.mean(voltage.reshape(-1, short_length)**2, axis=1)
        estimates.append((power - voltage_noise**2 * B) / (
            4 * k * resistance * signal_bandwidth))
    return np.concatenate(estimates)


large_pole = 1 / (2 * np.pi * 10 * R * C_in)
cases = [
    ("50 ohm, ideal", 50.0, 0.0, 0.0, None),
    ("10 kohm, ideal", 1.0e4, 0.0, 0.0, None),
    ("1 kohm, band 1-2 MHz", R, B, 0.0, None),
    ("50 ohm, with e_n", 50.0, 0.0, e_n, None),
    ("10 kohm, with C_in", 1.0e4, 0.0, 0.0, large_pole),
]
simulation_results = []
for label, resistance, low, voltage_noise, pole in cases:
    short = simulated_temperatures(resistance, low, voltage_noise, pole)
    long = short.reshape(-1, 10).mean(axis=1)
    width = B if pole is None else rc_effective_bandwidth(B, pole)
    system_temperature = T + amplifier_temperature(
        resistance, voltage_noise, 0.0)
    expected_long = ideal_uncertainty(system_temperature, width, long_time)
    expected_short = ideal_uncertainty(system_temperature, width, short_time)
    measured_long = np.std(long, ddof=1)
    measured_short = np.std(short, ddof=1)
    # Sampling errors of these scatters are about 1.6% and 0.5%.
    assert abs(measured_long / expected_long - 1) < 0.06
    assert abs(measured_short / expected_short - 1) < 0.03
    assert abs(long.mean() - T) < 5 * expected_long / np.sqrt(long.size)
    simulation_results.append(
        (label, long.mean(), measured_long, expected_long,
         measured_short, expected_short))

# Sizes of neglected effects in the worked example.
pole = 1 / (2 * np.pi * R * C_in)
capacitance_bias = T * (rc_signal_factor(B, pole) - 1)
amplifier_T = amplifier_temperature(R, e_n, i_n)
frequency_grid = np.geomspace(lowest_frequency, B, 20001)
flicker_power = simpson(e_n**2 * flicker_corner / frequency_grid,
                        x=frequency_grid)
flicker_formula = e_n**2 * flicker_corner * np.log(B / lowest_frequency)
assert abs(flicker_power / flicker_formula - 1) < 1e-5
flicker_offset = flicker_power / (4 * k * R * B)
quantum_ratio = h * B / (k * T)
quantum_loss = T * quad(
    lambda y: 1 - quantum_ratio * y / np.expm1(quantum_ratio * y), 0, 1)[0]
assert abs(quantum_loss / (h * B / (4 * k)) - 1) < 1e-5

delta_T = ideal_uncertainty(T, B, tau)
target = delta_T / 10
target_time = (T / target)**2 / B
print(f"Temperature: {T:.1f} K")
print(f"Rectangular bandwidth: {B/1e6:.3f} MHz")
print(f"Averaging time: {tau:.3f} s")
print(f"Example resistance: {R:.0f} ohm")
print(f"Johnson voltage density: {np.sqrt(4*k*T*R)*1e9:.3f} nV/sqrt(Hz)")
print(f"Open-circuit RMS voltage in band: {np.sqrt(4*k*T*R*B)*1e6:.3f} uV")
print(f"Independent samples: {sample_count:.0f}")
print(f"Relative uncertainty: {delta_T/T*100:.3f} %")
print(f"Ideal temperature uncertainty: {delta_T:.3f} K")
print(f"Information bound for Nyquist samples: {information_bound:.3f} K")
print(f"Time for {target:.3f} K uncertainty: {target_time:.1f} s")
print(f"Resonator energy / equipartition: {equipartition_ratio:.8f}")
for product, deficit, predicted in finite_results:
    print(f"Variance deficit, B*tau={product:.0f}: "
          f"quadrature {deficit:.6f}, formula {predicted:.6f}")
print(f"Variance deficit in example: {finite_correction:.2e}")
print(f"Simulation windows: {short_time*1e3:.1f} and {long_time*1e3:.1f} ms")
print(f"Long records per simulated case: {long.size}")
for label, mean, sd, expected, short_sd, short_expected in simulation_results:
    print(f"{label}: mean {mean:.2f} K")
    print(f"  long scatter {sd:.2f} K, formula {expected:.2f} K")
    print(f"  short scatter {short_sd:.2f} K, formula {short_expected:.2f} K")
print(f"Amplifier e_n: {e_n*1e9:.1f} nV/sqrt(Hz)")
print(f"Amplifier i_n: {i_n*1e15:.1f} fA/sqrt(Hz)")
print(f"Input capacitance: {C_in*1e12:.1f} pF")
for resistance in (50.0, R, 10 * R):
    noise_T = amplifier_temperature(resistance, e_n, i_n)
    total = ideal_uncertainty(T + noise_T, B, tau)
    print(f"R={resistance:.0f} ohm, no C_in: T_n {noise_T:.2f} K, "
          f"uncertainty {total:.3f} K")
print(f"Example input pole: {pole/1e6:.3f} MHz")
print(f"Uncorrected capacitance bias: {capacitance_bias:.2f} K")
print(f"Example B_eff with C_in: {rc_effective_bandwidth(B,pole)/1e6:.5f} MHz")
print(f"10 kohm input pole: {large_pole/1e6:.3f} MHz")
large_width = rc_effective_bandwidth(B, large_pole)
print(f"10 kohm B_eff with C_in: {large_width/1e6:.3f} MHz")
print(f"10 kohm noiseless uncertainty with C_in: "
      f"{ideal_uncertainty(T,large_width,tau):.3f} K")
print(f"Unsubtracted white amplifier offset: {amplifier_T:.2f} K")
print(f"Flicker corner: {flicker_corner/1e3:.1f} kHz")
print(f"Lowest flicker frequency: {lowest_frequency:.1f} Hz")
print(f"Unsubtracted flicker offset: {flicker_offset:.3f} K")
print(f"Power calibration error: {calibration_error*100:.2f} %")
print(f"Temperature error from calibration, noiseless amplifier: {T*calibration_error:.3f} K")
print(f"Quantum reduction without zero-point term: {quantum_loss:.2e} K")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300.0 K
Rectangular bandwidth: 1.000 MHz
Averaging time: 1.000 s
Example resistance: 1000 ohm
Johnson voltage density: 4.070 nV/sqrt(Hz)
Open-circuit RMS voltage in band: 4.070 uV
Independent samples: 2000000
Relative uncertainty: 0.100 %
Ideal temperature uncertainty: 0.300 K
Information bound for Nyquist samples: 0.300 K
Time for 0.030 K uncertainty: 100.0 s
Resonator energy / equipartition: 1.00000000
Variance deficit, B*tau=20: quadrature 0.017995, formula 0.017995
Variance deficit, B*tau=100: quadrature 0.004414, formula 0.004414
Variance deficit in example: 9.08e-07
Simulation windows: 0.1 and 1.0 ms
Long records per simulated case: 2000
50 ohm, ideal: mean 300.05 K
  long scatter 9.55 K, formula 9.49 K
  short scatter 30.25 K, formula 30.00 K
10 kohm, ideal: mean 300.10 K
  long scatter 9.60 K, formula 9.49 K
  short scatter 30.09 K, formula 30.00 K
1 kohm, band 1-2 MHz: mean 300.18 K
  long scatter 9.35 K, formula 9.49 K
  short scatter 30.07 K, formula 30.00 K
50 ohm, with e_n: mean 299.68 K
  long scatter 20.97 K, formula 20.94 K
  short scatter 66.27 K, formula 66.21 K
10 kohm, with C_in: mean 300.52 K
  long scatter 10.46 K, formula 10.40 K
  short scatter 33.18 K, formula 32.90 K
Amplifier e_n: 1.0 nV/sqrt(Hz)
Amplifier i_n: 10.0 fA/sqrt(Hz)
Input capacitance: 30.0 pF
R=50 ohm, no C_in: T_n 362.15 K, uncertainty 0.662 K
R=1000 ohm, no C_in: T_n 18.11 K, uncertainty 0.318 K
R=10000 ohm, no C_in: T_n 1.83 K, uncertainty 0.302 K
Example input pole: 5.305 MHz
Uncorrected capacitance bias: -3.48 K
Example B_eff with C_in: 0.99989 MHz
10 kohm input pole: 0.531 MHz
10 kohm B_eff with C_in: 0.831 MHz
10 kohm noiseless uncertainty with C_in: 0.329 K
Unsubtracted white amplifier offset: 18.11 K
Flicker corner: 1.0 kHz
Lowest flicker frequency: 1.0 Hz
Unsubtracted flicker offset: 0.250 K
Power calibration error: 0.10 %
Temperature error from calibration, noiseless amplifier: 0.300 K
Quantum reduction without zero-point term: 1.20e-05 K
ALL CHECKS PASSED
```
